# Mulliken populations from tr(PS), and why they can leave 0–2: verification in Python

```python
# Mulliken populations from N = tr(P S), and their range for two orbitals.
# P: density matrix of doubly occupied real MOs; S: overlap matrix.
# net = P_mm, overlap population = 2 P_mn S_mn, gross = (P S)_mm.
# Claim: for two functions with overlap s and one doubly occupied MO,
# 1 - 1/sqrt(1-s^2) <= gross <= 1 + 1/sqrt(1-s^2), both ends reached.
# Claim: in the lower MO of a 2x2 Hamiltonian H one gross population is
# negative exactly when H12 lies between s*H11 and s*H22.
import numpy as np
from scipy.linalg import eigh


def overlap_matrix(s):
    return np.array([[1.0, s], [s, 1.0]])


def solve_two_orbitals(h11, h22, h12, s):
    energies, coeffs = eigh(np.array([[h11, h12], [h12, h22]]),
                            overlap_matrix(s))
    for k in range(2):
        if coeffs[1, k] < 0:
            coeffs[:, k] *= -1
    return energies, coeffs


# Cartesian grid (bohr) for direct integration of densities
step = 0.25
xy = np.arange(-7.0, 7.0 + step / 2, step)
zz = np.arange(-7.0, 9.0 + step / 2, step)
X, Y, Z = np.meshgrid(xy, xy, zz, indexing="ij")


def integrate(f):
    return f.sum() * step**3


def s_gaussian(exponent, z0):
    norm = (2 * exponent / np.pi) ** 0.75
    return norm * np.exp(-exponent * (X**2 + Y**2 + (Z - z0) ** 2))


def gaussian_overlap(a, za, b, zb):
    return ((2 * np.sqrt(a * b) / (a + b)) ** 1.5
            * np.exp(-a * b / (a + b) * (za - zb) ** 2))


# --- General case: three functions, two on atom A and one on atom B ---
exponents = [0.5, 1.2, 0.8]
centres = [0.0, 0.0, 1.5]
S3 = np.array([[gaussian_overlap(a, za, b, zb)
                for b, zb in zip(exponents, centres)]
               for a, za in zip(exponents, centres)])
F3 = np.array([[-1.0, -0.3, -0.5], [-0.3, -0.2, 0.4], [-0.5, 0.4, -0.7]])
C3 = eigh(F3, S3)[1][:, :2]
P3 = 2 * C3 @ C3.T
phi3 = [s_gaussian(a, z) for a, z in zip(exponents, centres)]
rho3 = sum(2 * sum(C3[m, i] * phi3[m] for m in range(3)) ** 2
           for i in range(2))
electrons3 = integrate(rho3)
gross3 = np.diag(P3 @ S3)
assert abs(electrons3 - np.trace(P3 @ S3)) < 1e-9
assert abs(electrons3 - 4) < 1e-9
for m in range(3):
    share = integrate(phi3[m] * sum(P3[m, n] * phi3[n] for n in range(3)))
    assert abs(share - gross3[m]) < 1e-9
# atom A: density built on A alone plus half of the A-B cross density
density_A = sum(P3[m, n] * phi3[m] * phi3[n]
                for m in range(2) for n in range(2))
cross_AB = sum(2 * P3[m, 2] * phi3[m] * phi3[2] for m in range(2))
atom_A = integrate(density_A) + 0.5 * integrate(cross_AB)
assert abs(atom_A - gross3[:2].sum()) < 1e-9

# --- Range of the gross population: scan of all normalized MOs ---
angle = np.linspace(0, np.pi, 200001)
bound_rows = []
for s in (-0.5, 0.2, 0.4, 0.6, 0.8):
    c1, c2 = np.cos(angle), np.sin(angle)
    norm2 = c1**2 + c2**2 + 2 * s * c1 * c2
    q1 = 2 * (c1**2 + s * c1 * c2) / norm2
    root = np.sqrt(1 - s**2)
    assert abs(q1.min() - (1 - 1 / root)) < 1e-7
    assert abs(q1.max() - (1 + 1 / root)) < 1e-7
    lowest = q1.argmin()
    assert abs(c1[lowest] / c2[lowest] + s / (1 + root)) < 1e-3
    if s > 0:
        ratio = c1[1:-1] / c2[1:-1]
        clear = np.abs(q1[1:-1]) > 1e-8
        inside = (ratio > -s) & (ratio < 0)
        assert np.array_equal((q1[1:-1] < 0)[clear], inside[clear])
        bound_rows.append((s, q1.min(), q1.max()))

# --- Criterion for the lower MO, on random Hamiltonians ---
rng = np.random.default_rng(7)
negative_cases = 0
trials = 3000
for _ in range(trials):
    h11, h22, h12 = rng.uniform(-10, 10, 3)
    s = rng.uniform(-0.9, 0.9)
    energies, coeffs = solve_two_orbitals(h11, h22, h12, s)
    c = coeffs[:, 0]
    b = overlap_matrix(s) @ c
    gross = 2 * c * b
    between = (h12 - s * h11) * (h12 - s * h22)
    assert (gross.min() < 0) == (between < 0)
    right = 4 * b[0]**2 * b[1]**2 * (h11 - energies[0]) * (h22 - energies[0])
    assert np.isclose(gross[0] * gross[1] * between, right,
                      rtol=1e-8, atol=1e-8)
    assert np.all(2 * b**2 <= 2 + 1e-10)
    if between < 0:
        negative_cases += 1
        assert gross.argmin() == np.argmax([h11, h22])
        assert gross.max() > 2
assert 0 < negative_cases < trials

# --- Worked example ---
s, h11, h22, h12 = 0.6, -2.0, -10.0, -3.0
S = overlap_matrix(s)
energies, coeffs = solve_two_orbitals(h11, h22, h12, s)
c = coeffs[:, 0]
P = 2 * np.outer(c, c)
overlap_pop = 2 * P[0, 1] * s
gross = np.diag(P @ S)
projected = np.diag(S @ P @ S)
upper = coeffs[:, 1]
gross_upper = np.diag(2 * np.outer(upper, upper) @ S)
assert gross[0] < 0 and gross[1] > 2
assert P[0, 0] < abs(overlap_pop) / 2
P_full = 2 * coeffs @ coeffs.T
assert np.allclose(P_full, 2 * np.linalg.inv(S), atol=1e-10)
assert np.allclose(gross + gross_upper, 2, atol=1e-10)

# the same populations as integrals over space
exponent = 0.5
distance = np.sqrt(-2 * np.log(s) / exponent)
f1, f2 = s_gaussian(exponent, 0.0), s_gaussian(exponent, distance)
psi = c[0] * f1 + c[1] * f2
grid_total = integrate(2 * psi**2)
grid_net1 = integrate(2 * (c[0] * f1) ** 2)
grid_overlap = integrate(4 * c[0] * c[1] * f1 * f2)
grid_gross1 = integrate(2 * c[0] * f1 * psi)
grid_gross2 = integrate(2 * c[1] * f2 * psi)
grid_projected1 = 2 * integrate(f1 * psi) ** 2
assert abs(grid_total - np.trace(P @ S)) < 1e-9
assert abs(grid_net1 - P[0, 0]) < 1e-9
assert abs(grid_overlap - overlap_pop) < 1e-9
assert abs(grid_gross1 - gross[0]) < 1e-9
assert abs(grid_gross2 - gross[1]) < 1e-9
assert abs(grid_projected1 - projected[0]) < 1e-9
assert (f1 * psi).min() < 0 and (2 * psi**2).min() >= 0

# ordinary case: stronger coupling, outside the critical interval
h12_strong = -8.0
e_strong, c_strong = solve_two_orbitals(h11, h22, h12_strong, s)
cs = c_strong[:, 0]
P_strong = 2 * np.outer(cs, cs)
gross_strong = np.diag(P_strong @ S)
assert np.all(gross_strong > 0) and np.all(gross_strong < 2)

print("Populations are in electrons")
print(f"Overlap S = {s:.1f}")
print(f"H11, H22, H12 = {h11:.1f}, {h22:.1f}, {h12:.1f} eV")
print(f"Critical interval: S*H22 = {s*h22:.1f} eV, S*H11 = {s*h11:.1f} eV")
print(f"Lower MO energy = {energies[0]:.4f} eV")
print(f"Upper MO energy = {energies[1]:.4f} eV")
print(f"Lower MO c1, c2 = {c[0]:.4f}, {c[1]:.4f}")
print(f"Ratio c1/c2 = {c[0]/c[1]:.4f}")
print(f"P11, P12, P22 = {P[0,0]:.4f}, {P[0,1]:.4f}, {P[1,1]:.4f}")
print(f"Net populations 1, 2 = {P[0,0]:.4f}, {P[1,1]:.4f}")
print(f"Overlap population = {overlap_pop:.4f}")
print(f"Half the overlap population = {overlap_pop/2:.4f}")
print(f"Gross populations 1, 2 = {gross[0]:.4f}, {gross[1]:.4f}")
print(f"Trace of PS = {np.trace(P @ S):.4f}")
print(f"Projected occupations 1, 2 = {projected[0]:.4f}, {projected[1]:.4f}")
print(f"Sum of projected occupations = {projected.sum():.4f}")
print(f"Upper MO, if filled: gross 1, 2 = "
      f"{gross_upper[0]:.4f}, {gross_upper[1]:.4f}")
print(f"Ratio c1/c2 at the minimum of gross 1 = "
      f"{-s/(1+np.sqrt(1-s**2)):.4f}")
print("Range of a gross population, from the scan:")
for row in bound_rows:
    print(f"  S = {row[0]:.1f}: min {row[1]:.4f}, max {row[2]:.4f}")
print(f"Gaussian exponent = {exponent:.1f} bohr^-2")
print(f"Gaussian distance = {distance:.4f} bohr")
print(f"Grid integral of density = {grid_total:.4f}")
print(f"Grid gross populations 1, 2 = {grid_gross1:.4f}, {grid_gross2:.4f}")
print(f"Ordinary case: H12 = {h12_strong:.1f} eV")
print(f"  lower MO energy = {e_strong[0]:.4f} eV")
print(f"  c1, c2 = {cs[0]:.4f}, {cs[1]:.4f}")
print(f"  net 1, 2 = {P_strong[0,0]:.4f}, {P_strong[1,1]:.4f}")
print(f"  overlap population = {2*P_strong[0,1]*s:.4f}")
print(f"  gross 1, 2 = {gross_strong[0]:.4f}, {gross_strong[1]:.4f}")
print(f"Random Hamiltonians tested = {trials}")
print(f"  with a negative gross population = {negative_cases}")
print(f"Three-function case: electrons on grid = {electrons3:.4f}")
print(f"  gross populations = {gross3[0]:.4f}, {gross3[1]:.4f}, "
      f"{gross3[2]:.4f}")
print(f"  atom A, atom B = {atom_A:.4f}, {gross3[2]:.4f}")
print("all assertions hold")
```

Output:

```
Populations are in electrons
Overlap S = 0.6
H11, H22, H12 = -2.0, -10.0, -3.0 eV
Critical interval: S*H22 = -6.0 eV, S*H11 = -1.2 eV
Lower MO energy = -11.6496 eV
Upper MO energy = -1.4754 eV
Lower MO c1, c2 = -0.5033, 1.2173
Ratio c1/c2 = -0.4135
P11, P12, P22 = 0.5067, -1.2255, 2.9639
Net populations 1, 2 = 0.5067, 2.9639
Overlap population = -1.4705
Half the overlap population = -0.7353
Gross populations 1, 2 = -0.2286, 2.2286
Trace of PS = 2.0000
Projected occupations 1, 2 = 0.1031, 1.6757
Sum of projected occupations = 1.7789
Upper MO, if filled: gross 1, 2 = 2.2286, -0.2286
Ratio c1/c2 at the minimum of gross 1 = -0.3333
Range of a gross population, from the scan:
  S = 0.2: min -0.0206, max 2.0206
  S = 0.4: min -0.0911, max 2.0911
  S = 0.6: min -0.2500, max 2.2500
  S = 0.8: min -0.6667, max 2.6667
Gaussian exponent = 0.5 bohr^-2
Gaussian distance = 1.4294 bohr
Grid integral of density = 2.0000
Grid gross populations 1, 2 = -0.2286, 2.2286
Ordinary case: H12 = -8.0 eV
  lower MO energy = -10.3759 eV
  c1, c2 = 0.1859, 0.8774
  net 1, 2 = 0.0691, 1.5395
  overlap population = 0.3914
  gross 1, 2 = 0.2648, 1.7352
Random Hamiltonians tested = 3000
  with a negative gross population = 429
Three-function case: electrons on grid = 4.0000
  gross populations = 3.0098, 0.2963, 0.6940
  atom A, atom B = 3.3060, 0.6940
all assertions hold
```
